**Spin density and current on a linear topological surface**

For H = v(p_xσ_y − p_yσ_x) + W, with W free of momentum, the in-plane spin density is s_∥ = −(ħ/2ev) ẑ×j. Here j is the electric current density, v the Dirac speed, e the positive elementary charge and ẑ the outward surface normal. The program asserts that the symmetry conditions leave one linear coupling, and that the centre velocity and local continuity of an evolving spinor packet agree with its spin density. It asserts the same velocity relation for two interacting electrons. Sums over Fermi contours and a displaced Fermi disc test the transport formulas, including the effects of band curvature, warping and a mirror-breaking term. For the example, which takes v as positive, the output gives a sheet current of 0.102 A/cm and a spin density of −8.38×10⁻⁵ ħ/nm² along y. With the chosen rough parameters and a sharp Fermi level, curvature changes the ratio of current to spin by 28%, and warping changes it by 0.6%. At the example's 300 K the warping change is about 1–3%, depending on how the relaxation time varies with energy. The spin reduction factor of 0.6 is an assumed input, not a computed result.

## Numerical check

```python
"""
Result under test: for H = v (p_x sigma_y - p_y sigma_x) + W, with W free of
momentum, the electric current density j and in-plane spin density s obey
    j = -2 v s x z,     s = -(z x j)/(2 v)       (atomic units, charge -1),
or s = -(hbar/(2 e v)) z x j in SI units.
v: Dirac speed; z: outward surface normal; s = psi^dagger sigma psi / 2.
Particle flow has the opposite sign to j. Model tests use hbar = v = 1.
Band calculations use eV and nm, with HV = hbar*v in eV nm.
D: band curvature; lam: hexagonal warping; v2: mirror-forbidden p.sigma term.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import null_space, block_diag
from scipy.optimize import brentq

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
I2 = np.eye(2, dtype=complex)

# Symmetry: H = sum k_i M_ij sigma_j, j = 0,x,y,z.
angle = 2 * np.pi / 3
rot = np.array([[np.cos(angle), -np.sin(angle)],
                [np.sin(angle), np.cos(angle)]])
spin_rot = block_diag(1, rot, 1)
mirror_k = np.diag([-1, 1])
mirror_spin = np.diag([1, 1, -1, -1])  # spin is an axial vector
constraints = np.vstack([
    np.kron(rot, spin_rot) - np.eye(8),
    np.kron(mirror_k, mirror_spin) - np.eye(8)])
allowed = null_space(constraints)
assert allowed.shape[1] == 1
coupling = allowed[:, 0].reshape(2, 4)
coupling /= coupling[0, 2]
assert np.allclose(coupling, [[0, 0, 1, 0], [0, -1, 0, 0]], atol=1e-10)

# Current from the derivative with respect to vector potential.
px, py, ax, ay, speed = sp.symbols("px py ax ay speed", real=True)
msx = sp.Matrix([[0, 1], [1, 0]])
msy = sp.Matrix([[0, -sp.I], [sp.I, 0]])
coupled = speed * ((px + ax) * msy - (py + ay) * msx)
current_x, current_y = -coupled.diff(ax), -coupled.diff(ay)
assert current_x == -2 * speed * (msy / 2)
assert current_y == 2 * speed * (msx / 2)
assert coupled.diff(ax, 2) == sp.zeros(2)

# Packet dynamics on a periodic Fourier grid.
N, L = 64, 40.0
axis = (np.arange(N) - N // 2) * L / N
X, Y = np.meshgrid(axis, axis, indexing="ij")
wave = 2 * np.pi * np.fft.fftfreq(N, L / N)
KX, KY = np.meshgrid(wave, wave, indexing="ij")


def derivative_k(field, momentum):
    return np.fft.ifft2(momentum * np.fft.fft2(field, axes=(-2, -1)),
                        axes=(-2, -1))


def spin_apply(matrix, psi):
    return np.einsum("ab,bxy->axy", matrix, psi)


def evolve(psi, apply_h, time, steps):
    dt = time / steps
    for _ in range(steps):
        term = psi.copy()
        total = psi.copy()
        for order in range(1, 13):
            term = -1j * dt / order * apply_h(term)
            total = total + term
        psi = total
    return psi


def mean(position, psi):
    density = np.abs(psi) ** 2
    return float(np.sum(position * density) / np.sum(density))


q = 2 * np.pi / L
scalar = 0.4 * np.cos(3 * q * X) + 0.3 * np.sin(2 * q * Y + 0.4)
exchange = [0.2 * np.cos(2 * q * Y), 0.25 * np.sin(3 * q * X),
            0.4 + 0.2 * np.cos(2 * q * (X + Y))]


def surface_h(psi):
    result = spin_apply(SY, derivative_k(psi, KX))
    result -= spin_apply(SX, derivative_k(psi, KY))
    result += scalar * psi
    for field, matrix in zip(exchange, (SX, SY, SZ)):
        result += field * spin_apply(matrix, psi)
    return result


envelope = np.exp(-(X**2 + Y**2) / 8 + 0.4j * X - 0.2j * Y)
packet = np.array([envelope, (0.5 + 0.4j) * envelope])
packet /= np.linalg.norm(packet)
packet = evolve(packet, surface_h, 2.0, 40)
step = 1e-3
ahead = evolve(packet, surface_h, step, 1)
behind = evolve(packet, surface_h, -step, 1)
packet_velocity = np.array([
    (mean(R, ahead) - mean(R, behind)) / (2 * step) for R in (X, Y)])
local_spin = [0.5 * np.sum(packet.conj() * spin_apply(M, packet),
                         axis=0).real for M in (SX, SY)]
spin_velocity = 2 * np.array([local_spin[1].sum(), -local_spin[0].sum()])
packet_error = np.max(np.abs(packet_velocity - spin_velocity))
assert packet_error < 1e-5  # central-difference error
assert np.linalg.norm(packet_velocity) > 0.01

density_rate = 2 * np.sum(packet.conj() * surface_h(packet), axis=0).imag
divergence = (1j * derivative_k(2 * local_spin[1], KX)
              + 1j * derivative_k(-2 * local_spin[0], KY)).real
continuity_error = (np.max(np.abs(density_rate + divergence))
                    / np.max(np.abs(density_rate)))
assert continuity_error < 1e-5  # finite Fourier bandwidth

# Two electrons on a line, with repulsion and an out-of-plane exchange field.
repulsion = 0.8 * np.exp(-(X - Y)**2 / 8)


def first_spin(matrix, psi):
    return np.einsum("ab,bcxy->acxy", matrix, psi)


def second_spin(matrix, psi):
    return np.einsum("ab,cbxy->caxy", matrix, psi)


def pair_h(psi):
    return (first_spin(SY, derivative_k(psi, KX))
            + second_spin(SY, derivative_k(psi, KY))
            + 0.6 * (first_spin(SZ, psi) + second_spin(SZ, psi))
            + repulsion * psi)


orbital_a = np.exp(-(axis + 1.5)**2 / 8 + 0.3j * axis)
orbital_b = np.exp(-(axis - 1.5)**2 / 8 - 0.1j * axis)
spinor_a = np.array([1, 0.3 + 0.5j])
spinor_b = np.array([0.4, 0.8j])
pair = np.einsum("a,b,x,y->abxy", spinor_a, spinor_b, orbital_a, orbital_b)
pair = pair - pair.transpose(1, 0, 3, 2)
pair /= np.linalg.norm(pair)
pair = evolve(pair, pair_h, 1.0, 25)
pair_ahead = evolve(pair, pair_h, step, 1)
pair_behind = evolve(pair, pair_h, -step, 1)
pair_velocity = (mean(X + Y, pair_ahead)
                 - mean(X + Y, pair_behind)) / (2 * step)
pair_spin = 0.5 * np.vdot(
    pair, first_spin(SY, pair) + second_spin(SY, pair)).real
pair_error = abs(pair_velocity - 2 * pair_spin)
assert pair_error < 1e-5
assert abs(pair_velocity) > 0.01

# Rough typical parameters for a layered telluride surface.
HV, EF, TEMP = 0.25, 0.10, 300.0
MOBILITY, FIELD = 500.0, 0.001       # cm2/Vs, MV/cm
CURVATURE, WARPING = 0.10, 0.10     # eV nm2, eV nm3
SPIN_FACTOR = 0.6
THICKNESS, BULK_DENSITY, BULK_MOBILITY = 10.0, 1e18, 100.0
ENERGY_TIME = 1.0                    # ps


def band_h(kx, ky, v2=0.0, D=0.0, lam=0.0):
    kx, ky = np.asarray(kx), np.asarray(ky)
    return ((HV * kx + v2 * ky)[..., None, None] * SY
            + (v2 * kx - HV * ky)[..., None, None] * SX
            + (D * (kx**2 + ky**2))[..., None, None] * I2
            + (lam * (kx**3 - 3 * kx * ky**2))[..., None, None] * SZ)


def energy(kx, ky, band=1, **terms):
    return np.linalg.eigvalsh(band_h(kx, ky, **terms))[..., band]


def band_velocity(kx, ky, band=1, **terms):
    h = 1e-5
    return np.array([
        (energy(kx + h, ky, band, **terms)
         - energy(kx - h, ky, band, **terms)) / (2 * h),
        (energy(kx, ky + h, band, **terms)
         - energy(kx, ky - h, band, **terms)) / (2 * h)])


def band_spin(kx, ky, band=1, **terms):
    vector = np.linalg.eigh(band_h(kx, ky, **terms))[1][..., band]
    return np.array([0.5 * np.einsum(
        "...a,ab,...b->...", vector.conj(), matrix, vector).real
        for matrix in (SX, SY)])


def contour_response(direction=0.0, **terms):
    theta = (np.arange(360) + 0.5) * 2 * np.pi / 360
    low, high = np.zeros(360), np.ones(360)
    for _ in range(50):
        middle = (low + high) / 2
        below = energy(middle * np.cos(theta), middle * np.sin(theta),
                       **terms) < EF
        low, high = np.where(below, middle, low), np.where(below, high, middle)
    radius = (low + high) / 2
    kx, ky = radius * np.cos(theta), radius * np.sin(theta)
    velocity = band_velocity(kx, ky, **terms)
    radial = velocity[0] * np.cos(theta) + velocity[1] * np.sin(theta)
    drive = velocity[0] * np.cos(direction) + velocity[1] * np.sin(direction)
    weight = radius / radial * drive
    spin = band_spin(kx, ky, **terms)
    return (velocity * weight).mean(axis=1), (spin * weight).mean(axis=1)


flow, spin = contour_response(direction=0.7)
assert np.allclose(spin, np.array([-flow[1], flow[0]]) / (2 * HV),
                   rtol=1e-7, atol=1e-10)
flow, spin = contour_response(v2=0.10)
spin_angle = np.degrees(np.arctan2(spin[1], spin[0])
                        - np.arctan2(flow[1], flow[0]))
assert abs(spin_angle - np.degrees(np.arctan2(HV, 0.10))) < 1e-5

flow, spin = contour_response(D=CURVATURE)
curvature_ratio = flow[0] / (2 * HV * spin[1])
curved_kf = (-HV + np.sqrt(HV**2 + 4 * CURVATURE * EF)) / (2 * CURVATURE)
assert abs(curvature_ratio - (1 + 2 * CURVATURE * curved_kf / HV)) < 1e-6
flow, spin = contour_response(lam=WARPING)
warping_ratio = flow[0] / (2 * HV * spin[1])
kf = EF / HV
small_warp = WARPING / 4
flow, spin = contour_response(lam=small_warp)
small_change = flow[0] / (2 * HV * spin[1]) - 1
expected_change = 1.5 * (small_warp * kf**2 / HV)**2
assert abs(small_change / expected_change - 1) < 0.02  # next warping order


def disc_sums(radius, shift, band):
    nr, nt = 400, 400
    r = (np.arange(nr) + 0.5) * radius / nr
    theta = (np.arange(nt) + 0.5) * 2 * np.pi / nt
    R, T = np.meshgrid(r, theta, indexing="ij")
    kx, ky = R * np.cos(T) + shift, R * np.sin(T)
    weight = R * (radius / nr) * (2 * np.pi / nt) / (4 * np.pi**2)
    return (weight.sum(), np.sum(weight * band_velocity(kx, ky, band)[0]),
            np.sum(weight * band_spin(kx, ky, band)[1]))


# An in-plane exchange field displaces the cone inside a fixed cutoff disc.
sea_one = disc_sums(1.0, 0.02, 0)[2]
sea_two = disc_sums(2.0, 0.02, 0)[2]
cutoff_ratio = sea_two / sea_one
assert abs(cutoff_ratio - 2) < 0.01  # finite displacement and quadrature

# Example from transport relations, then an independent occupied-state sum.
e, hbar = const.e, const.hbar
v_si = HV * e * 1e-9 / hbar
mobility_si, field_si = MOBILITY * 1e-4, FIELD * 1e8
density = kf**2 / (4 * np.pi)                       # nm^-2
drift = mobility_si * field_si                    # m/s
current = e * density * 1e18 * drift                # A/m
spin_density = -current / (2 * e * v_si) * 1e-18   # hbar/nm2
displacement = -kf * drift / v_si                  # nm^-1
tau = mobility_si * hbar * kf * 1e9 / (e * v_si)
disc_density, disc_flow, disc_spin = disc_sums(kf, displacement, 1)
disc_current = -e * disc_flow * (e * 1e-9 / hbar) * 1e18
assert abs(disc_density / density - 1) < 1e-8
assert abs(disc_current / current - 1) < 1e-3  # cubic displacement term
assert abs(disc_spin / spin_density - 1) < 1e-3
polarization = 2 * abs(spin_density) / density
assert abs(2 * abs(disc_spin) / disc_density - drift / v_si) < 1e-4

# Sizes of omitted effects for the same example.
kt = const.k * TEMP / e


def carriers(chemical):
    def occupation(k):
        return k / (2 * np.pi) / (np.exp((HV * k - chemical) / kt) + 1)
    return quad(occupation, 0, 5, epsabs=1e-12, epsrel=1e-9, limit=200)[0]


chemical = brentq(lambda mu: carriers(mu) - carriers(-mu) - density, 0, 0.2)
hole_fraction = carriers(-chemical) / density
bulk_ratio = (BULK_DENSITY * THICKNESS * 1e-7 * BULK_MOBILITY
              / (density * 1e14 * MOBILITY))
broadening = hbar / (2 * tau * e)
heating = field_si * drift * ENERGY_TIME * 1e-12
field_momentum = np.sqrt(field_si * 1e-9 / HV)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


print("TESTS (model units hbar = v = 1 for packets)")
show("Packet velocity x", packet_velocity[0])
show("Packet velocity y", packet_velocity[1])
show("Velocity from spin x", spin_velocity[0])
show("Velocity from spin y", spin_velocity[1])
show("Packet velocity largest error", packet_error)
show("Local continuity relative error", continuity_error)
show("Two-electron summed velocity", pair_velocity)
show("Two-electron velocity error", pair_error)
show("Mirror-breaking v2 (times hbar)", 0.10, "eV nm")
show("Spin angle from particle flow with v2", spin_angle, "degrees")
show("Sea spin ratio when cutoff doubles", cutoff_ratio)
print("EXAMPLE INPUTS (rough typical values)")
show("hbar v", HV, "eV nm")
show("Fermi energy above Dirac point", EF, "eV")
show("Temperature", TEMP, "K")
show("Surface mobility", MOBILITY, "cm2/Vs")
show("Electric field along +x", FIELD, "MV/cm")
print("EXAMPLE RESULTS")
show("Dirac speed", v_si, "m/s")
show("Fermi wave number", kf, "nm^-1")
show("Surface electron density", density, "nm^-2")
show("Drift speed", drift, "m/s")
show("Transport time, sharp Fermi level", tau * 1e15, "fs")
show("Fermi disc displacement along x", displacement, "nm^-1")
show("Sheet current density along x", current / 100, "A/cm")
show("Sheet current from occupied states", disc_current / 100, "A/cm")
show("Spin density along y", spin_density, "hbar/nm2")
show("Spin density along y, converted", spin_density / 100, "hbar/angstrom2")
show("Spin density from occupied states", disc_spin, "hbar/nm2")
show("Spin polarization 2|s|/n", 100 * polarization, "%")
print("NEGLECTED EFFECTS (inputs are rough typical values)")
show("Band curvature D", CURVATURE, "eV nm2")
show("j/(2 v s) with curvature, sharp Fermi level", curvature_ratio)
show("Warping lambda", WARPING, "eV nm3")
show("j/(2 v s) with warping, sharp Fermi level", warping_ratio)
show("Spin reduction factor, assumed", SPIN_FACTOR)
show("Spin density after reduction", SPIN_FACTOR * spin_density, "hbar/nm2")
show("Film thickness", THICKNESS, "nm")
show("Bulk carrier density", BULK_DENSITY, "cm^-3")
show("Bulk mobility", BULK_MOBILITY, "cm2/Vs")
show("Bulk current / top-surface current", bulk_ratio)
show("Thermal energy kT", kt, "eV")
show("Chemical potential at fixed net density", chemical, "eV")
show("Thermal holes / net electron density", 100 * hole_fraction, "%")
show("Energy hbar/(2 tau) from transport time", broadening, "eV")
show("Energy relaxation time", ENERGY_TIME, "ps")
show("Carrier heating energy", heating, "eV")
show("Interband field momentum / Fermi momentum", field_momentum / kf)
print("PASS")
```

It prints:

```
TESTS (model units hbar = v = 1 for packets)
Packet velocity x: 0.18552
Packet velocity y: -0.26017
Velocity from spin x: 0.18552
Velocity from spin y: -0.26017
Packet velocity largest error: 1.2474e-07
Local continuity relative error: 3.541e-07
Two-electron summed velocity: 1.1133
Two-electron velocity error: 1.7163e-07
Mirror-breaking v2 (times hbar): 0.1 eV nm
Spin angle from particle flow with v2: 68.199 degrees
Sea spin ratio when cutoff doubles: 2.0001
EXAMPLE INPUTS (rough typical values)
hbar v: 0.25 eV nm
Fermi energy above Dirac point: 0.1 eV
Temperature: 300 K
Surface mobility: 500 cm2/Vs
Electric field along +x: 0.001 MV/cm
EXAMPLE RESULTS
Dirac speed: 3.7982e+05 m/s
Fermi wave number: 0.4 nm^-1
Surface electron density: 0.012732 nm^-2
Drift speed: 5000 m/s
Transport time, sharp Fermi level: 34.659 fs
Fermi disc displacement along x: -0.0052657 nm^-1
Sheet current density along x: 0.102 A/cm
Sheet current from occupied states: 0.10199 A/cm
Spin density along y: -8.3806e-05 hbar/nm2
Spin density along y, converted: -8.3806e-07 hbar/angstrom2
Spin density from occupied states: -8.3804e-05 hbar/nm2
Spin polarization 2|s|/n: 1.3164 %
NEGLECTED EFFECTS (inputs are rough typical values)
Band curvature D: 0.1 eV nm2
j/(2 v s) with curvature, sharp Fermi level: 1.2806
Warping lambda: 0.1 eV nm3
j/(2 v s) with warping, sharp Fermi level: 1.0061
Spin reduction factor, assumed: 0.6
Spin density after reduction: -5.0284e-05 hbar/nm2
Film thickness: 10 nm
Bulk carrier density: 1e+18 cm^-3
Bulk mobility: 100 cm2/Vs
Bulk current / top-surface current: 0.15708
Thermal energy kT: 0.025852 eV
Chemical potential at fixed net density: 0.088807 eV
Thermal holes / net electron density: 0.42723 %
Energy hbar/(2 tau) from transport time: 0.0094954 eV
Energy relaxation time: 1 ps
Carrier heating energy: 0.0005 eV
Interband field momentum / Fermi momentum: 0.05
PASS
```
